# Ghost functions for surfaces and electron-trapping vacancies in Gaussian basis calculations: test program

```python
# Result under test: a compact atom-centred Gaussian basis that is accurate for
# the lowest level of a perfect chain fails in vacuum and at an electron-trapping
# vacancy; functions on empty sites (ghosts) reduce the energy and total
# wavefunction errors.
# They do not guarantee a correct amplitude ratio at every distant point.
# Model: one electron, H = -(hbar^2/2m) d^2/dx^2 + V(x), periodic cell.
# d: site spacing; alpha: Gaussian exponent; kappa: vacuum decay constant;
# delta: part of the reference state's norm lying outside the basis.
# Lengths are in nm, energies in eV.
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh
from scipy.optimize import brentq

KINETIC = const.hbar**2 / (2 * const.m_e * const.e) * 1e18
d = 0.2
potential_width = 0.2
cation_strength = -5.0
anion_strength = 4.0
exponents = (50.0, 150.0)
alpha = min(exponents)


def periodic_gaussian(x, centre, exponent, length, power=0):
    total = np.zeros_like(x)
    for image in (-1, 0, 1):
        u = x - centre + image * length
        total += u**power * np.exp(-exponent * u**2)
    return total


def hamiltonian(x, length, atoms):
    n = len(x)
    k = 2 * np.pi * np.fft.fftfreq(n, length / n)
    kinetic = np.fft.ifft(k[:, None]**2 * np.fft.fft(np.eye(n), axis=0),
                          axis=0).real * KINETIC
    potential = np.zeros(n)
    for centre, strength in atoms:
        potential += strength * periodic_gaussian(
            x, centre, 1 / potential_width**2, length)
    matrix = kinetic + np.diag(potential)
    return (matrix + matrix.T) / 2, potential


def make_basis(x, length, centres, exps=exponents, powers=(0,)):
    step = length / len(x)
    columns = []
    for centre in centres:
        for exponent in exps:
            for power in powers:
                f = periodic_gaussian(x, centre, exponent, length, power)
                columns.append(f / np.sqrt(step * np.sum(f**2)))
    return np.array(columns).T


def overlap_eigenvalues(basis, step):
    return np.linalg.eigvalsh(step * basis.T @ basis)


def solve_basis(matrix, basis, step):
    # Directions with overlap below 1e-9 are numerically dependent.
    s, vectors = np.linalg.eigh(step * basis.T @ basis)
    keep = s > 1e-9
    transform = vectors[:, keep] / np.sqrt(s[keep])
    orthonormal = basis @ transform
    reduced = step * orthonormal.T @ matrix @ orthonormal
    energies, coefficients = np.linalg.eigh((reduced + reduced.T) / 2)
    state = basis @ (transform @ coefficients[:, 0])
    return energies[0], state


def missing_norm(basis, state, step):
    projection = step * basis.T @ state
    overlap = step * basis.T @ basis
    return 1 - projection @ np.linalg.solve(overlap, projection)


# Perfect chain and chain with one missing anion.
step = 0.02
length = 20 * d
x = -length / 2 + step * np.arange(round(length / step))
centre_index = int(np.argmin(abs(x)))
site_numbers = range(-10, 10)
perfect_atoms = [(n * d, anion_strength if n % 2 == 0 else cation_strength)
                 for n in site_numbers]
vacancy_atoms = [atom for atom in perfect_atoms if abs(atom[0]) > 1e-12]
perfect_sites = [atom[0] for atom in perfect_atoms]
remaining_sites = [atom[0] for atom in vacancy_atoms]
h_bulk, _ = hamiltonian(x, length, perfect_atoms)
h_vac, v_vac = hamiltonian(x, length, vacancy_atoms)
bulk_reference = eigh(h_bulk, eigvals_only=True)[0]
vac_levels, vac_vectors = eigh(h_vac)
trap_reference = vac_levels[0]
trap_state = vac_vectors[:, 0] / np.sqrt(step)

fine_x = -length / 2 + step / 2 * np.arange(2 * len(x))
h_fine, _ = hamiltonian(fine_x, length, vacancy_atoms)
grid_change = abs(eigh(h_fine, eigvals_only=True)[0] - trap_reference)
assert grid_change < 1e-7

full_basis = make_basis(x, length, perfect_sites)
atom_basis = make_basis(x, length, remaining_sites)
single_ghost = np.column_stack(
    (atom_basis, make_basis(x, length, [0.0], (alpha,))))
far_basis = np.column_stack((atom_basis, make_basis(x, length, [1.1])))
sp_basis = make_basis(x, length, remaining_sites, powers=(0, 1))
diffuse_set = (15.0,) + exponents
diffuse_basis = make_basis(x, length, remaining_sites, diffuse_set)

bulk_energy, _ = solve_basis(h_bulk, full_basis, step)
bulk_error = bulk_energy - bulk_reference
trap_results = {}
for name, basis in (("atom-only", atom_basis), ("one ghost fn", single_ghost),
                    ("full ghost", full_basis), ("far functions", far_basis),
                    ("atom s+p", sp_basis), ("atom diffuse", diffuse_basis)):
    trap_results[name] = solve_basis(h_vac, basis, step)
    assert trap_results[name][0] > trap_reference - 1e-6
atom_energy, atom_state = trap_results["atom-only"]
ghost_energy, ghost_state = trap_results["full ghost"]
atom_error = atom_energy - trap_reference
ghost_error = ghost_energy - trap_reference
far_gain = atom_energy - trap_results["far functions"][0]
ghost_gain = atom_energy - ghost_energy
assert bulk_error < 0.1 * atom_error
assert ghost_error < 0.2 * atom_error
assert far_gain < 0.05 * ghost_gain


def centre_curvature(state):
    sign = np.sign(state[centre_index])
    return sign * (state[centre_index - 1] + state[centre_index + 1]
                   - 2 * state[centre_index])


assert trap_reference > v_vac[centre_index]
assert centre_curvature(trap_state) < 0
assert centre_curvature(atom_state) > 0
densities = [s[centre_index]**2 for s in (trap_state, atom_state, ghost_state)]
assert densities[1] < 0.8 * densities[0]
assert abs(densities[2] / densities[0] - 1) < 0.1

# The sign of the neighbour-pair curvature changes at 2 alpha d^2 = 1.
for trial, expected_sign in ((0.8 / (2 * d**2), -1), (1.2 / (2 * d**2), 1)):
    points = np.array([-1e-3, 0.0, 1e-3])
    pair = np.exp(-trial * (points-d)**2) + np.exp(-trial * (points+d)**2)
    assert np.sign(pair[0] + pair[2] - 2 * pair[1]) == expected_sign

trap_delta = missing_norm(atom_basis, trap_state, step)
ghost_delta = missing_norm(full_basis, trap_state, step)
trap_bound = (vac_levels[1] - trap_reference) * trap_delta
assert 0 < trap_bound <= atom_error
assert (vac_levels[1] - trap_reference) * ghost_delta <= ghost_error + 1e-10

# Overlap collapse for one function per site, directly and by Poisson formula.
overlap_minima = []
for exponent in (50.0, 15.0):
    basis = make_basis(x, length, perfect_sites, (exponent,))
    direct = overlap_eigenvalues(basis, step)[0]
    t = exponent * d**2
    formula = 2 * np.sqrt(2 * np.pi / t) * np.exp(-np.pi**2 / (2 * t))
    assert abs(direct / formula - 1) < 1e-6
    overlap_minima.append(direct)
standard_min = overlap_eigenvalues(full_basis, step)[0]
sp_min = overlap_eigenvalues(
    make_basis(x, length, perfect_sites, powers=(0, 1)), step)[0]
diffuse_min = overlap_eigenvalues(
    make_basis(x, length, perfect_sites, diffuse_set), step)[0]
assert diffuse_min < 1e-3 * standard_min

# Slab: its last cation is at x=0 and vacuum lies at positive x.
slab_length = 8.0
xs = -5.5 + step * np.arange(round(slab_length / step))
slab_atoms = [(n * d, cation_strength if n % 2 == 0 else anion_strength)
              for n in range(-15, 1)]
slab_sites = [atom[0] for atom in slab_atoms]
h_slab, _ = hamiltonian(xs, slab_length, slab_atoms)
slab_levels, slab_vectors = eigh(h_slab)
surface_energy = slab_levels[0]
surface_gap = slab_levels[1] - surface_energy
surface_state = slab_vectors[:, 0] / np.sqrt(step)
zero_index = int(np.argmin(abs(xs)))
surface_state *= np.sign(surface_state[zero_index])
kappa = np.sqrt(-surface_energy / KINETIC)
end_weight = step * np.sum(surface_state[xs > -0.3]**2)
assert end_weight > 0.5


def log_slope(state, distance):
    i = int(np.argmin(abs(xs - distance)))
    return -np.log(abs(state[i + 1] / state[i - 1])) / (2 * step)


reference_slope = log_slope(surface_state, 0.9)
assert abs(reference_slope / kappa - 1) < 1e-4


def half_reach(state):
    # First outward point where the signed amplitude ratio falls below half.
    ratio = state[zero_index:] / surface_state[zero_index:]
    i = int(np.flatnonzero(ratio < 0.5)[0])
    fraction = (ratio[i - 1] - 0.5) / (ratio[i - 1] - ratio[i])
    return (i - 1 + fraction) * step


surface_results = []
vacuum_errors = []
for ghosts in range(5):
    sites = slab_sites + [j * d for j in range(1, ghosts + 1)]
    basis = make_basis(xs, slab_length, sites)
    energy, state = solve_basis(h_slab, basis, step)
    state *= np.sign(state[zero_index])
    error = energy - surface_energy
    surface_results.append((error, half_reach(state), state))
    overlap = step * state @ surface_state
    difference = state - surface_state
    assert overlap > 0
    assert 1 - overlap**2 <= error / surface_gap + 1e-10
    assert step * difference @ difference <= 2 * error / surface_gap + 1e-10
    vacuum_errors.append(step * np.sum(difference[xs > 0]**2))
    if ghosts == 0:
        surface_delta = missing_norm(basis, surface_state, step)
surface_bound = surface_gap * surface_delta
assert 0 < surface_bound <= surface_results[0][0]
assert surface_results[3][0] < 0.2 * surface_results[0][0]
assert vacuum_errors[3] < 0.2 * vacuum_errors[0]
gaussian_slope = log_slope(surface_results[0][2], 1.0)
assert abs(gaussian_slope / (2 * alpha * 1.0) - 1) < 1e-6
# Energy minimization does not make the half-amplitude point move regularly.
reach_steps = np.diff([result[1] for result in surface_results[1:]])
assert np.max(abs(reach_steps - d)) >= 0.5 * d

# A two-exponent row admits an alternating component of wave number pi/d+iq.
# Its q makes the lattice sum of (kinetic energy + |E|) matrices singular.
y = np.arange(-2.5, 2.5, 0.005)


def row_function(exponent, centre):
    u = y - centre
    g = (2 * exponent / np.pi)**0.25 * np.exp(-exponent * u**2)
    return g, -2 * exponent * u * g


blocks = []
for n in range(6):
    block = np.zeros((2, 2))
    for p, first_exponent in enumerate(exponents):
        g, dg = row_function(first_exponent, 0.0)
        for r, second_exponent in enumerate(exponents):
            f, df = row_function(second_exponent, n * d)
            block[p, r] = 0.005 * np.sum(KINETIC * dg * df
                                         - surface_energy * g * f)
    blocks.append(block)


def alternating_matrix(q):
    return blocks[0] + sum(2 * (-1)**n * np.cosh(n * q * d) * blocks[n]
                           for n in range(1, 6))


slow_decay = brentq(lambda q: np.linalg.det(alternating_matrix(q)), 0, kappa)
assert slow_decay < 0.5 * kappa
wave_numbers = np.pi / d + 1j * slow_decay + 2*np.pi/d * np.arange(-12, 12)
transforms = np.array([(2 * a / np.pi)**0.25 * np.sqrt(np.pi / a)
                       * np.exp(-wave_numbers**2 / (4 * a)) for a in exponents])
fourier_matrix = (transforms * (KINETIC * wave_numbers**2 - surface_energy)
                  ) @ transforms.T / d
assert np.max(abs(fourier_matrix - alternating_matrix(slow_decay))) < 1e-7

# A geometric Gaussian row forms an exponential; its cutoff has a half point.
indices = np.arange(-60, 61)
sample = np.linspace(0, d, 2001)
u = sample[:, None] - indices * d
factor = np.exp(kappa * u - alpha * u**2).sum(axis=1)
ripple = (factor.max() - factor.min()) / (factor.max() + factor.min())
assert abs(ripple / (2 * np.exp(-np.pi**2 / (alpha * d**2))) - 1) < 1e-4
for last in (0, 3):
    half_point = (last + 0.5) * d + kappa / (2 * alpha)
    terms = np.exp(-kappa * indices * d - alpha * (half_point-indices*d)**2)
    assert abs(terms[indices <= last].sum() / terms.sum() - 0.5) < 1e-10

print(f"hbar^2/(2m) = {KINETIC:.6f} eV nm^2")
print(f"spacing d = {d:.2f} nm; potential width = {potential_width:.2f} nm")
print(f"cation, anion strengths = {cation_strength:.1f}, {anion_strength:.1f} eV")
print(f"basis exponents = {exponents[0]:.0f}, {exponents[1]:.0f} nm^-2")
print(f"2 alpha d^2 for smallest exponent = {2*alpha*d**2:.2f} (no unit)")
print(f"grid-refinement change of trap energy = {grid_change:.1e} eV")
print(f"perfect-chain lowest level, reference = {bulk_reference:.5f} eV")
print(f"perfect-chain lowest-level basis error = {bulk_error:.5f} eV")
print(f"vacancy-centre potential = {v_vac[centre_index]:.5f} eV")
print(f"trapped level, reference = {trap_reference:.5f} eV")
print(f"next vacancy-cell level = {vac_levels[1]:.5f} eV")
for name, (energy, _) in trap_results.items():
    print(f"trap {name}: E = {energy:.5f} eV; error = "
          f"{energy-trap_reference:.5f} eV")
print(f"trap depth, reference = {bulk_reference-trap_reference:.5f} eV")
print(f"trap depth, atom-only = {bulk_energy-atom_energy:.5f} eV")
print(f"trap depth, full ghost = {bulk_energy-ghost_energy:.5f} eV")
print(f"energy gain, ghost functions = {ghost_gain:.5f} eV")
print(f"energy gain, far functions = {far_gain:.2e} eV")
print(f"missing norm, atom-only trap = {trap_delta:.6f} (no unit)")
print(f"missing norm, ghost trap = {ghost_delta:.2e} (no unit)")
print(f"lower bound on atom-only trap error = {trap_bound:.5f} eV")
for name, density in zip(("reference", "atom-only", "full ghost"), densities):
    print(f"density at vacancy, {name} = {density:.5f} nm^-1")
for exponent, value in zip((50, 15), overlap_minima):
    print(f"min overlap, one s fn, alpha={exponent} nm^-2: {value:.3e} (no unit)")
print(f"min overlap, perfect two-s basis = {standard_min:.2e} (no unit)")
print(f"min overlap, perfect s+p basis = {sp_min:.2e} (no unit)")
print(f"min overlap, added alpha=15 nm^-2: {diffuse_min:.1e} (rounding level, no unit)")
print(f"surface level, reference = {surface_energy:.5f} eV")
print(f"next slab level = {slab_levels[1]:.5f} eV")
print(f"surface-state weight at x > -0.3 nm = {end_weight:.5f} (no unit)")
print(f"vacuum kappa from energy = {kappa:.5f} nm^-1")
print(f"reference log slope at 0.9 nm = {reference_slope:.5f} nm^-1")
print(f"atom-only log slope at 1.0 nm = {gaussian_slope:.5f} nm^-1")
print(f"alternating-component decay q = {slow_decay:.5f} nm^-1")
print(f"missing norm, atom-only surface = {surface_delta:.6f} (no unit)")
print(f"lower bound on surface error = {surface_bound:.5f} eV")
for ghosts, (error, reach, _) in enumerate(surface_results):
    print(f"surface ghosts={ghosts}: error = {error:.5f} eV; "
          f"half reach = {reach:.4f} nm")
for ghosts in (0, 3):
    print(f"squared vacuum wavefunction error, ghosts={ghosts}: "
          f"{vacuum_errors[ghosts]:.3e} (no unit)")
for distance in (0.2, 0.4, 0.6, 0.8):
    i = int(np.argmin(abs(xs - distance)))
    ratios = [surface_results[j][2][i] / surface_state[i] for j in (0, 3)]
    print(f"amplitude/reference at {distance:.1f} nm, 0 and 3 ghosts = "
          f"{ratios[0]:.3e}, {ratios[1]:.5f} (no unit)")
print(f"infinite ghost-row ripple = {ripple:.6f} (no unit)")
print("verified")
```

Printed output:

```
hbar^2/(2m) = 0.038100 eV nm^2
spacing d = 0.20 nm; potential width = 0.20 nm
cation, anion strengths = -5.0, 4.0 eV
basis exponents = 50, 150 nm^-2
2 alpha d^2 for smallest exponent = 4.00 (no unit)
grid-refinement change of trap energy = 7.4e-13 eV
perfect-chain lowest level, reference = -0.98270 eV
perfect-chain lowest-level basis error = 0.00000 eV
vacancy-centre potential = -3.53350 eV
trapped level, reference = -3.14263 eV
next vacancy-cell level = -1.41578 eV
trap atom-only: E = -2.24607 eV; error = 0.89656 eV
trap one ghost fn: E = -3.12008 eV; error = 0.02255 eV
trap full ghost: E = -3.13620 eV; error = 0.00644 eV
trap far functions: E = -2.26584 eV; error = 0.87679 eV
trap atom s+p: E = -3.11265 eV; error = 0.02998 eV
trap atom diffuse: E = -3.14263 eV; error = 0.00000 eV
trap depth, reference = 2.15993 eV
trap depth, atom-only = 1.26337 eV
trap depth, full ghost = 2.15350 eV
energy gain, ghost functions = 0.89012 eV
energy gain, far functions = 1.98e-02 eV
missing norm, atom-only trap = 0.045236 (no unit)
missing norm, ghost trap = 1.24e-04 (no unit)
lower bound on atom-only trap error = 0.07812 eV
density at vacancy, reference = 2.51335 nm^-1
density at vacancy, atom-only = 0.52647 nm^-1
density at vacancy, full ghost = 2.47664 nm^-1
min overlap, one s fn, alpha=50 nm^-2: 3.006e-01 (no unit)
min overlap, one s fn, alpha=15 nm^-2: 1.734e-03 (no unit)
min overlap, perfect two-s basis = 3.12e-04 (no unit)
min overlap, perfect s+p basis = 7.43e-07 (no unit)
min overlap, added alpha=15 nm^-2: 8.5e-16 (rounding level, no unit)
surface level, reference = -2.03233 eV
next slab level = -0.94250 eV
surface-state weight at x > -0.3 nm = 0.98821 (no unit)
vacuum kappa from energy = 7.30358 nm^-1
reference log slope at 0.9 nm = 7.30358 nm^-1
atom-only log slope at 1.0 nm = 100.00000 nm^-1
alternating-component decay q = 0.95290 nm^-1
missing norm, atom-only surface = 0.099589 (no unit)
lower bound on surface error = 0.10853 eV
surface ghosts=0: error = 0.48887 eV; half reach = 0.1670 nm
surface ghosts=1: error = 0.04706 eV; half reach = 0.3944 nm
surface ghosts=2: error = 0.02807 eV; half reach = 0.5114 nm
surface ghosts=3: error = 0.02324 eV; half reach = 0.8578 nm
surface ghosts=4: error = 0.02234 eV; half reach = 0.8149 nm
squared vacuum wavefunction error, ghosts=0: 1.226e-01 (no unit)
squared vacuum wavefunction error, ghosts=3: 8.661e-04 (no unit)
amplitude/reference at 0.2 nm, 0 and 3 ghosts = 3.262e-01, 0.99264 (no unit)
amplitude/reference at 0.4 nm, 0 and 3 ghosts = 3.100e-03, 1.03438 (no unit)
amplitude/reference at 0.6 nm, 0 and 3 ghosts = 6.048e-07, 1.01234 (no unit)
amplitude/reference at 0.8 nm, 0 and 3 ghosts = 2.167e-12, 1.21408 (no unit)
infinite ghost-row ripple = 0.014384 (no unit)
verified
```
